# Mask Undercut in an Isotropic HF Etch of an Oxide Film: a program that tests the result

```python
# Result under test: isotropic etching of a film of thickness d below a
# straight mask edge, with fractional overetch f and reach R = (1+f)*d, gives
#   top undercut = R,   bottom undercut = sqrt(R^2 - d^2).
# x: distance under the mask from its edge; z: depth below the film top.
# k: speed of a thin layer at the mask interface / speed of the bulk oxide.
# Independent road: shortest-time search through a grid of the film, started
# from every open surface point. Lengths are in nm; times are stored as r*t.
from math import gcd, sqrt, atan, degrees, exp, hypot
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, e as charge
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import dijkstra

STEP = 10
x = np.arange(-100, 801, STEP)
under = x >= 0


def arrival(depth, k=1.0):
    """Reach needed to dissolve each grid point of a film of given depth."""
    nz, nx = depth // STEP + 1, len(x)
    ids = np.arange(nz * nx).reshape(nz, nx)
    starts, ends, costs = [], [], []
    for b in range(0, 8):
        for a in range(-7, 8):
            if gcd(abs(a), b) != 1 or (b == 0 and a < 0):
                continue
            s = ids[:nz - b, max(0, -a):nx - max(0, a)]
            t = ids[b:, max(0, a):nx - max(0, -a)]
            c = np.full(s.shape, STEP * hypot(a, b))
            if b == 0:
                c[0, x[:-1] >= 0] /= k
            starts.append(s.ravel())
            ends.append(t.ravel())
            costs.append(c.ravel())
    graph = coo_matrix(
        (np.concatenate(costs),
         (np.concatenate(starts), np.concatenate(ends))),
        shape=(nz * nx, nz * nx)).tocsr()
    sources = ids[0, x <= 0]
    dist = dijkstra(graph, directed=False, indices=sources, min_only=True)
    return dist.reshape(nz, nx)


def front(row, reach):
    """Position under the mask where a grid row is reached."""
    return float(np.interp(reach, row[under], x[under]))


def bottom_undercut(reach, depth):
    return sqrt(reach**2 - depth**2)


d, f = 500, 0.20
R = (1 + f) * d
u_top, u_bot = R, bottom_undercut(R, d)
TOL = 1.0  # nm; covers the finite set of grid directions and interpolation

# The circular front obeys the law of constant normal speed.
Rs, zs = sp.symbols("R z", positive=True)
Xs = sp.sqrt(Rs**2 - zs**2)
assert sp.simplify(sp.diff(Xs, Rs)**2 - 1 - sp.diff(Xs, zs)**2) == 0

# Whole arrival map; the coarsest gap of grid directions costs about 0.25 %.
T = arrival(d)
z = np.arange(0, d + 1, STEP)
radius = np.hypot(x[under][None, :], z[:, None])
mask_part = T[:, under]
inside = radius > 0
map_error = np.max(np.abs(mask_part[inside] / radius[inside] - 1))
assert map_error < 0.003
assert np.allclose(T[-1, x <= 0], d)

# Both undercuts, at several overetches.
for over in (0.05, f, 0.50):
    reach = (1 + over) * d
    assert abs(front(T[0], reach) - reach) < TOL
    assert abs(front(T[-1], reach) - bottom_undercut(reach, d)) < TOL
grid_top, grid_bot = front(T[0], R), front(T[-1], R)
assert abs(grid_bot - f * d) > 100  # the tempting answer f*d fails

# Speed of the foot relative to the etch rate, and angle of the wall.
foot_speed = R / u_bot
grid_speed = (front(T[-1], R + 20) - front(T[-1], R - 20)) / 40
assert abs(grid_speed - foot_speed) < 0.03
wall_angle = degrees(atan(u_bot / d))
grid_angle = degrees(atan(STEP / (front(T[-2], R) - grid_bot)))
assert abs(grid_angle - wall_angle) < 2.5  # chord of a curved wall

# Film thickness error at fixed etch time.
thin, thick = 480, 520
bot_thin, bot_thick = bottom_undercut(R, thin), bottom_undercut(R, thick)
for depth, expected in ((thin, bot_thin), (thick, bot_thick)):
    T_depth = arrival(depth)
    assert abs(front(T_depth[-1], R) - expected) < TOL
    assert abs(front(T_depth[0], R) - R) < TOL

# Seepage along the mask: foot moves only if k exceeds R/u_bot.
k_seep, k_strong = 1.2, 3.0
T_seep = arrival(d, k_seep)
top_seep = k_seep * R
assert abs(front(T_seep[0], R) - top_seep) < TOL
assert abs(front(T_seep[-1], R) - u_bot) < TOL
assert abs(front(arrival(d, 1.7)[-1], R) - u_bot) < TOL
bot_strong = k_strong * R - d * sqrt(k_strong**2 - 1)
assert k_strong > foot_speed > 1.7
assert abs(front(arrival(d, k_strong)[-1], R) - bot_strong) < TOL

# Rough process values: thermal oxide in buffered HF near room temperature.
rate = 100.0            # nm/min
temperature = 298.15    # K
activation = 0.35       # eV
density = 2.2           # g/cm3
molar_mass = 60.08      # g/mol, SiO2
fluoride_per_oxide = 6  # SiO2 + 4 HF + 2 NH4F -> (NH4)2SiF6 + 2 H2O
hf_molar = 4.0          # mol/L
diffusivity = 1e-5      # cm2/s
layer_um = 100.0        # stagnant liquid layer
selectivity = 1000.0    # oxide rate / silicon rate
t_clear, t_total = d / rate, R / rate


def rate_factor(shift):
    barrier = activation * charge / k_boltzmann
    return exp(barrier * (1 / temperature - 1 / (temperature + shift)))


R_hot, R_cold = R * rate_factor(1), R * rate_factor(-1)
assert R_cold > d
bot_hot, bot_cold = bottom_undercut(R_hot, d), bottom_undercut(R_cold, d)
assert abs(front(T[-1], R_hot) - bot_hot) < TOL
assert abs(front(T[-1], R_cold) - bot_cold) < TOL

flux = fluoride_per_oxide * density / molar_mass * rate * 1e-7 / 60
bulk = hf_molar * 1e-3  # mol/cm3; drops below count all fluoride as HF
drop_undercut = flux * R * 1e-7 / (diffusivity * bulk)
drop_layer = flux * layer_um * 1e-4 / (diffusivity * bulk)
silicon_loss = (t_total - t_clear) * rate / selectivity
assert drop_undercut < 0.01

print(f"Film thickness d: {d} nm")
print(f"Overetch: {100*f:.0f} %")
print(f"Etch reach R: {R:.1f} nm")
print(f"Top undercut: {u_top:.1f} nm")
print(f"Bottom undercut: {u_bot:.1f} nm")
print(f"Top undercut, main result in um: {u_top/1000:.3f} um")
print(f"Bottom undercut, main result in um: {u_bot/1000:.3f} um")
print(f"Top undercut from grid search: {grid_top:.1f} nm")
print(f"Bottom undercut from grid search: {grid_bot:.1f} nm")
print(f"Largest error of arrival map: {100*map_error:.2f} %")
print(f"Tempting wrong bottom value f*d: {f*d:.1f} nm")
print(f"Foot speed / etch rate at the end: {foot_speed:.3f}")
print(f"Same ratio from grid search: {grid_speed:.3f}")
print(f"Wall angle at substrate: {wall_angle:.1f} degrees")
print(f"Rough etch rate: {rate:.0f} nm/min")
print(f"Time to clear: {t_clear:.2f} min")
print(f"Total etch time: {t_total:.2f} min")
print(f"Bath temperature: {temperature:.2f} K")
print(f"Rough activation energy: {activation:.2f} eV")
print(f"Rate change for +1 K: {100*(rate_factor(1)-1):.1f} %")
print(f"Top undercut, +1 K: {R_hot:.1f} nm")
print(f"Bottom undercut, +1 K: {bot_hot:.1f} nm")
print(f"Top undercut, -1 K: {R_cold:.1f} nm")
print(f"Bottom undercut, -1 K: {bot_cold:.1f} nm")
print(f"Bottom undercut, film {thin} nm: {bot_thin:.1f} nm")
print(f"Bottom undercut, film {thick} nm: {bot_thick:.1f} nm")
print(f"Seepage speed ratio k: {k_seep:.1f}")
print(f"Top undercut with this seepage: {top_seep:.1f} nm")
print(f"Bottom with this seepage (grid): {front(T_seep[-1], R):.1f} nm")
print(f"Seepage ratio needed to move foot: {foot_speed:.3f}")
print(f"Bottom undercut for k = {k_strong:.0f}: {bot_strong:.1f} nm")
print(f"Rough oxide density: {density:.1f} g/cm3")
print(f"Rough HF concentration: {hf_molar:.1f} mol/L")
print(f"Rough HF diffusivity: {diffusivity:.0e} cm2/s")
print(f"Fluoride consumption flux: {flux:.2e} mol/(cm2 s)")
print(f"HF depletion over length R, upper estimate: {100*drop_undercut:.4f} %")
print(f"Rough stagnant layer thickness: {layer_um:.0f} um")
print(f"HF depletion over stagnant layer, upper estimate: {100*drop_layer:.2f} %")
print(f"Rough oxide/silicon selectivity: {selectivity:.0f}")
print(f"Silicon loss during overetch: {silicon_loss:.2f} nm")
print("OK")
```

Running it gives:

```
Film thickness d: 500 nm
Overetch: 20 %
Etch reach R: 600.0 nm
Top undercut: 600.0 nm
Bottom undercut: 331.7 nm
Top undercut, main result in um: 0.600 um
Bottom undercut, main result in um: 0.332 um
Top undercut from grid search: 600.0 nm
Bottom undercut from grid search: 331.5 nm
Largest error of arrival map: 0.25 %
Tempting wrong bottom value f*d: 100.0 nm
Foot speed / etch rate at the end: 1.809
Same ratio from grid search: 1.816
Wall angle at substrate: 33.6 degrees
Rough etch rate: 100 nm/min
Time to clear: 5.00 min
Total etch time: 6.00 min
Bath temperature: 298.15 K
Rough activation energy: 0.35 eV
Rate change for +1 K: 4.7 %
Top undercut, +1 K: 628.0 nm
Bottom undercut, +1 K: 379.9 nm
Top undercut, -1 K: 573.1 nm
Bottom undercut, -1 K: 280.1 nm
Bottom undercut, film 480 nm: 360.0 nm
Bottom undercut, film 520 nm: 299.3 nm
Seepage speed ratio k: 1.2
Top undercut with this seepage: 720.0 nm
Bottom with this seepage (grid): 331.5 nm
Seepage ratio needed to move foot: 1.809
Bottom undercut for k = 3: 385.8 nm
Rough oxide density: 2.2 g/cm3
Rough HF concentration: 4.0 mol/L
Rough HF diffusivity: 1e-05 cm2/s
Fluoride consumption flux: 3.66e-08 mol/(cm2 s)
HF depletion over length R, upper estimate: 0.0055 %
Rough stagnant layer thickness: 100 um
HF depletion over stagnant layer, upper estimate: 0.92 %
Rough oxide/silicon selectivity: 1000
Silicon loss during overetch: 0.10 nm
OK
```
